# Fast interface traps and channel charge control in a GaN MIS-HEMT: verification in Python

```python
"""
Result under test: traps of flat density D at the dielectric-barrier interface
of a MIS-HEMT, in equilibrium with the channel, multiply channel control dn/dV
by r = 1/(1 + D/(C1+C2)); for equal layers in atomic units
r = 1/(1 + 2 pi D d/eps).
C1, C2: dielectric and barrier capacitances per area divided by e.
n: channel electrons per area; V: gate voltage relative to the channel.
Internal units: nm, eV, V, elementary charge; D in 1/(nm^2 eV).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

EPS0 = sc.epsilon_0 / sc.e * 1e-9              # e/(V nm)
PER_CM2 = 1e14                                 # nm^-2 to cm^-2
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]


def thermal_energy(temperature):
    return sc.k * temperature / sc.e


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Inputs: round stack parameters and rough material values
eps, d = 9.0, 20.0
D = 1e13 / PER_CM2
T, T_hot = 300.0, 425.0
kT = thermal_energy(T)
mass = 0.2
cross_section_cm2 = 1e-15
n_channel = 8e12 / PER_CM2
n_buffer = 1e12 / PER_CM2


def device(V, D, layers, reservoir="channel", fixed=0.0, kT=kT, c_channel=1e7):
    """Discretised Poisson equation with explicit filling of trap levels.
    Returns channel electrons, interface potential, trap electrons, gate charge."""
    d1, e1, d2, e2 = layers
    m = 20
    link = np.r_[np.full(m, e1 * EPS0 * m / d1),
                 np.full(m, e2 * EPS0 * m / d2), c_channel]
    matrix = (np.diag(link[:-1] + link[1:])
              - np.diag(link[1:-1], 1) - np.diag(link[1:-1], -1))
    inverse = np.linalg.inv(matrix)
    step = 0.001
    levels = np.arange(-1.0 + step / 2, 1.0, step)
    fermi = 0.0 if reservoir == "channel" else -V

    def potential(trapped):
        source = np.zeros(2 * m)
        source[0] = link[0] * V
        source[m - 1] += fixed - trapped
        return inverse @ source

    def filling(phi):
        occupied = expit((phi + fermi - levels) / kT)
        return D * step * np.sum(occupied - (levels < 0))

    trapped = 0.0
    if D > 0:
        trapped = brentq(lambda x: x - filling(potential(x)[m - 1]),
                         -1.01 * D, 1.01 * D, xtol=1e-14)
    phi = potential(trapped)
    n = link[2 * m - 1] * (phi[-2] - phi[-1])
    gate = link[0] * (V - phi[0])
    return np.array([n, phi[m - 1], trapped, gate])


def slopes(D, layers, **options):
    h = 0.02
    return (device(h, D, layers, **options)
            - device(-h, D, layers, **options)) / (2 * h)


def ratio_atomic(D, layers):
    """Derived reduction factor, evaluated in atomic units."""
    d1, e1, d2, e2 = layers
    D_au = D * BOHR_NM**2 * HARTREE_EV
    return 1 / (1 + 4 * np.pi * D_au / (e1 * BOHR_NM / d1 + e2 * BOHR_NM / d2))


# Static control: field solution against derived formulas
equal = (d, eps, d, eps)
unequal = (12.0, 7.5, 25.0, 9.5)
for layers in (equal, unequal):
    c1 = EPS0 * layers[1] / layers[0]
    c2 = EPS0 * layers[3] / layers[2]
    free, trap = slopes(0.0, layers), slopes(D, layers)
    tied = slopes(D, layers, reservoir="gate")
    total = c1 + c2 + D
    assert close(free[0], c1 * c2 / (c1 + c2), 1e-5)
    assert close(trap[0], c1 * c2 / total, 1e-5)
    assert close(trap[0] / free[0], ratio_atomic(D, layers), 1e-5)
    assert close(trap[1], c1 / total, 1e-5)
    assert close(trap[3], c1 * (c2 + D) / total, 1e-5)
    assert close(tied[0], c2 * (c1 + D) / total, 1e-5)
    assert trap[0] < free[0] < tied[0] and trap[3] > free[3]

C = EPS0 * eps / d
free, trap = slopes(0.0, equal), slopes(D, equal)
tied = slopes(D, equal, reservoir="gate")
r = ratio_atomic(D, equal)
D_au = D * BOHR_NM**2 * HARTREE_EV
d_au = d / BOHR_NM
assert close(trap[0] / free[0], 1 / (1 + 2 * np.pi * D_au * d_au / eps), 1e-5)
assert abs(trap[0] / free[0] - 1 / 3) < 0.005
D_third = 2 * (C + C)
assert close(slopes(D_third, equal)[0] / free[0], 1 / 3, 1e-5)
# Fixed charge and temperature must not alter the derivative
assert close(slopes(D, equal, fixed=0.05)[0], trap[0], 1e-5)
assert close(slopes(D, equal, kT=thermal_energy(T_hot))[0], trap[0], 1e-5)

# Finite swing: interface Fermi level from 0.4 to 0.2 eV below barrier edge
phi_swing = 0.2
V_trap = phi_swing * (2 * C + D) / C
V_free = phi_swing * 2 * C / C
end = device(V_trap, D, equal)
end_free = device(V_free, 0.0, equal)
assert close(end[1], phi_swing, 1e-5)
assert close(end[0], end_free[0], 1e-5)
field_change = 10 * (V_trap - end[1]) / d      # MV/cm


# Frequency response with a single trap response time
def ratio_frequency(omega_tau):
    return r * (1 + 1j * omega_tau) / (1 + 1j * omega_tau * r)


for w in (0.5, 2.0):                           # time in units of response time
    period = 2 * np.pi / w
    times = 20 * period + np.arange(400) * period / 400

    def trap_rate(t, y):
        phi = (C * np.cos(w * t) - y[0]) / (2 * C)
        return [D * phi - y[0]]

    run = solve_ivp(trap_rate, (0, 21 * period), [0.0], t_eval=times,
                    rtol=1e-9, atol=1e-12, max_step=period / 100)
    n_t = C * (C * np.cos(w * times) - run.y[0]) / (2 * C)
    response = 2 * np.mean(n_t * np.exp(-1j * w * times)) / (C / 2)
    assert abs(response - ratio_frequency(w)) < 1e-4


# Trap response time for a level at the Fermi energy
def band_density(temperature):                 # cm^-3
    x = mass * sc.m_e * sc.k * temperature / (2 * np.pi * sc.hbar**2)
    return 2 * x**1.5 * 1e-6


def mean_speed(temperature):                   # cm/s
    return 100 * np.sqrt(8 * sc.k * temperature / (np.pi * mass * sc.m_e))


def trap_time(depth, temperature):             # s
    rate = (2 * cross_section_cm2 * mean_speed(temperature)
            * band_density(temperature))
    return np.exp(depth / thermal_energy(temperature)) / rate


KIN = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18   # hbar^2/2m, eV nm^2
depth = 0.3
states = 1 / (2 * np.pi**2 * KIN**1.5)                # per nm^3 eV^(3/2)
# substitution E = kT*x^2 removes the square-root edge
integral = quad(lambda x: 2 * x**2 * expit(-x**2 - depth / kT), 0, 8,
                epsabs=0, epsrel=1e-9)[0]
n_edge = states * kT**1.5 * integral * 1e21           # cm^-3
capture = cross_section_cm2 * mean_speed(T) * n_edge
tau = trap_time(depth, T)
decay = solve_ivp(lambda t, f: tau * capture * ((1 - f) - f), (0, 1), [0.6],
                  rtol=1e-9, atol=1e-12)
assert close(decay.y[0, -1] - 0.5, 0.1 * np.exp(-1), 1e-4)

# Mean one-way flux used to size electron supply over the barrier
v_unit = np.sqrt(sc.k * T / (mass * sc.m_e)) * 100
one_way = v_unit * quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi),
                        0, 12)[0]
assert close(one_way, mean_speed(T) / 4, 1e-7)
supply_time = D * PER_CM2 * kT / (n_edge * one_way)
tunnel_exponent = 2 * d * np.sqrt(depth / KIN)
dos_2d = 1 / (2 * np.pi * KIN)
free_edge = dos_2d * expit(-0.2 / kT)

# Channel capacitance: hard-wall Schroedinger-Poisson calculation
points, length = 300, 25.0
h = length / (points + 1)
z = h * np.arange(1, points + 1)


def subbands(potential, count=8):
    return eigh_tridiagonal(2 * KIN / h**2 + potential,
                            np.full(points - 1, -KIN / h**2),
                            select="i", select_range=(0, count - 1))


airy_energy = 2.338107410 * (KIN * 0.1**2) ** (1 / 3)
assert close(subbands(0.1 * z)[0][0], airy_energy, 1e-3)


def channel_fermi(n):
    """Fermi energy above the GaN band edge at the barrier, and mean depth."""
    kappa = EPS0 * eps
    potential = (0.5 * n + n_buffer) / kappa * z
    for _ in range(1500):
        energy, wave = subbands(potential)

        def occupation(mu):
            return dos_2d * kT * np.logaddexp(0, (mu - energy) / kT)

        mu = brentq(lambda x: occupation(x).sum() - n, -1, 3, xtol=1e-13)
        density = (wave**2 / h) @ occupation(mu)
        enclosed = np.cumsum(density) * h - density * h
        new = np.cumsum((n + n_buffer - enclosed) / kappa) * h
        change = np.max(np.abs(new - potential))
        if change < 1e-8:
            return mu, np.sum(z * density) * h / n
        potential = potential + 0.1 * (new - potential)
    raise AssertionError("Schroedinger-Poisson iteration did not converge")


dn = 0.002
c_channel = 2 * dn / (channel_fermi(n_channel + dn)[0]
                      - channel_fermi(n_channel - dn)[0])
mu_channel, centroid = channel_fermi(n_channel)
c2_eff = C * c_channel / (C + c_channel)
r_channel = (C + c2_eff) / (C + c2_eff + D)
full_free = slopes(0.0, equal, c_channel=c_channel)[0]
full_trap = slopes(D, equal, c_channel=c_channel)[0]
assert close(full_trap / full_free, r_channel, 1e-5)
assert close(full_trap, C * c2_eff / (C + c2_eff + D), 1e-5)

to_uF = PER_CM2 * sc.e * 1e6


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Thickness of each layer", d, "nm")
show("Relative permittivity of each layer", eps)
show("Trap density", D * PER_CM2, "cm^-2 eV^-1")
show("Thickness in atomic units", d_au, "bohr")
show("Trap density in atomic units", D_au, "bohr^-2 hartree^-1")
show("2 pi D d/eps", 2 * np.pi * D_au * d_au / eps)
show("Capacitance of each layer", C * to_uF, "uF/cm2")
show("Trap capacitance", D * to_uF, "uF/cm2")
show("Control without traps", free[0] * PER_CM2, "cm^-2 V^-1")
show("Control with channel-tied traps", trap[0] * PER_CM2, "cm^-2 V^-1")
show("Control without traps, as capacitance", free[0] * to_uF, "uF/cm2")
show("Control with traps, as capacitance", trap[0] * to_uF, "uF/cm2")
show("Reduction factor r", trap[0] / free[0])
show("Trap density for exactly one third", D_third * PER_CM2, "cm^-2 eV^-1")
show("Gate capacitance with traps", trap[3] * to_uF, "uF/cm2")
show("Gate capacitance, ratio to trap-free", trap[3] / free[3])
show("Control ratio if traps follow gate", tied[0] / free[0])
show("Interface potential change in swing", phi_swing, "V")
show("Gate swing without traps", V_free, "V")
show("Gate swing with traps", V_trap, "V")
show("Channel electrons added in swing", end[0] * PER_CM2, "cm^-2")
show("Trap electrons added in swing", end[2] * PER_CM2, "cm^-2")
show("Dielectric field change in swing", field_change, "MV/cm")
show("Temperature", T, "K")
show("Effective mass (rough)", mass, "electron masses")
show("Capture cross-section (rough)", cross_section_cm2, "cm2")
show("Mean thermal speed", mean_speed(T), "cm/s")
show("Band density Nc", band_density(T), "cm^-3")
for level in (0.2, 0.3, 0.4, 0.6, 1.0):
    show(f"Trap time at depth {level} eV, {T:.0f} K", trap_time(level, T),
         "s", ".2e")
show(f"Trap time at depth 0.6 eV, {T_hot:.0f} K", trap_time(0.6, T_hot),
     "s", ".2e")
for frequency in (1e3, 1e10):
    value = abs(ratio_frequency(2 * np.pi * frequency * tau))
    show(f"Control ratio at {frequency:.0e} Hz, depth 0.3 eV", value)
show("Supply time over 0.3 eV barrier", supply_time, "s", ".1e")
show("Tunnelling exponent, 0.3 eV by 20 nm", tunnel_exponent, "", ".3g")
show("Free-electron term, one subband at depth 0.2 eV", free_edge * PER_CM2,
     "cm^-2 eV^-1", ".2e")
show("Channel density (rough)", n_channel * PER_CM2, "cm^-2")
show("Buffer charge density (rough)", n_buffer * PER_CM2, "cm^-2")
show("Channel Fermi energy above GaN edge", mu_channel, "eV", ".3g")
show("Mean electron depth in channel", centroid, "nm", ".3g")
show("Channel capacitance", c_channel * to_uF, "uF/cm2", ".3g")
show("Control without traps, hard-wall channel", full_free * PER_CM2, "cm^-2 V^-1")
show("Control with traps, hard-wall channel", full_trap * PER_CM2, "cm^-2 V^-1")
show("Reduction factor, hard-wall channel", full_trap / full_free)
print("no test failed")
```

It prints:

```
Thickness of each layer: 20 nm
Relative permittivity of each layer: 9
Trap density: 1e+13 cm^-2 eV^-1
Thickness in atomic units: 377.9 bohr
Trap density in atomic units: 0.00762 bohr^-2 hartree^-1
2 pi D d/eps: 2.011
Capacitance of each layer: 0.3984 uF/cm2
Trap capacitance: 1.602 uF/cm2
Control without traps: 1.243e+12 cm^-2 V^-1
Control with channel-tied traps: 4.13e+11 cm^-2 V^-1
Control without traps, as capacitance: 0.1992 uF/cm2
Control with traps, as capacitance: 0.06617 uF/cm2
Reduction factor r: 0.3322
Trap density for exactly one third: 9.947e+12 cm^-2 eV^-1
Gate capacitance with traps: 0.3323 uF/cm2
Gate capacitance, ratio to trap-free: 1.668
Control ratio if traps follow gate: 1.668
Interface potential change in swing: 0.2 V
Gate swing without traps: 0.4 V
Gate swing with traps: 1.204 V
Channel electrons added in swing: 4.974e+11 cm^-2
Trap electrons added in swing: 2e+12 cm^-2
Dielectric field change in swing: 0.5021 MV/cm
Temperature: 300 K
Effective mass (rough): 0.2 electron masses
Capture cross-section (rough): 1e-15 cm2
Mean thermal speed: 2.406e+07 cm/s
Band density Nc: 2.244e+18 cm^-3
Trap time at depth 0.2 eV, 300 K: 2.12e-08 s
Trap time at depth 0.3 eV, 300 K: 1.01e-06 s
Trap time at depth 0.4 eV, 300 K: 4.86e-05 s
Trap time at depth 0.6 eV, 300 K: 1.11e-01 s
Trap time at depth 1.0 eV, 300 K: 5.83e+05 s
Trap time at depth 0.6 eV, 425 K: 6.01e-05 s
Control ratio at 1e+03 Hz, depth 0.3 eV: 0.3322
Control ratio at 1e+10 Hz, depth 0.3 eV: 1
Supply time over 0.3 eV barrier: 2.1e-09 s
Tunnelling exponent, 0.3 eV by 20 nm: 50.2
Free-electron term, one subband at depth 0.2 eV: 3.65e+10 cm^-2 eV^-1
Channel density (rough): 8e+12 cm^-2
Buffer charge density (rough): 1e+12 cm^-2
Channel Fermi energy above GaN edge: 0.463 eV
Mean electron depth in channel: 2.25 nm
Channel capacitance: 4.16 uF/cm2
Control without traps, hard-wall channel: 1.187e+12 cm^-2 V^-1
Control with traps, hard-wall channel: 3.825e+11 cm^-2 V^-1
Reduction factor, hard-wall channel: 0.3223
no test failed
```
